# Mobility limited by thickness fluctuations in a hard-wall semiconductor film: verification in Python

```python
"""Mobility limited by thickness fluctuations in a hard-wall semiconductor film.

Result under test (lowest subband, Born approximation, no screening, T = 0):
  mu = e m_z^2 L^6 / (pi^5 hbar m_t^2 D^2 C^2 F(x)),
  F(x) = exp(-x) [I0(x) - I1(x)],  x = (kF C)^2 / 2,  kF^2 = 4 pi n / g.
L: mean thickness; D: rms thickness fluctuation; C: correlation length of the
Gaussian correlation D^2 exp(-r^2/C^2); n: sheet density; g: spin-valley
degeneracy; m_t, m_z: in-plane and confinement masses (units of electron mass).
Working units: nm, eV, s. Mobilities are returned in cm2/Vs.
The tellurium parameters are rough typical values for a one-band model.
"""
import numpy as np
from scipy import constants as sc
from scipy import fft as sfft
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ive, j0

HB2 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18      # hbar^2/(2 m_e), eV nm^2
HBAR = sc.hbar / sc.e                              # eV s
NM2_TO_CM2 = 1e-14

# Film and rough tellurium parameters
L0, density, rms, corr = 6.0, 0.03, 0.3, 5.0       # nm, nm^-2, nm, nm
m_chain, m_perp, degeneracy = 0.3, 0.1, 2
m_z, m_t = m_perp, np.sqrt(m_chain * m_perp)
eps_film, eps_oxide = 30.0, 10.0
gap, valence_split = 0.3, 0.1                      # eV
barrier, m_barrier = 3.0, 0.5                      # eV, electron masses
deformation, mass_density, sound = 5.0, 6200.0, 2300.0   # eV, kg/m3, m/s
temperature = 300.0
kT = sc.k * temperature / sc.e
kF = np.sqrt(4 * np.pi * density / degeneracy)
EF = HB2 * kF**2 / m_t


def level(L):
    return HB2 * np.pi**2 / (m_z * L**2)


def coupling(L):
    return -2 * level(L) / L


def angular_factor(x):
    return ive(0, x) - ive(1, x)


def mobility_formula(L, k=kF):
    shape = angular_factor((k * corr)**2 / 2)
    return ((m_z / m_t)**2 * L**6 * NM2_TO_CM2
            / (np.pi**5 * HBAR * rms**2 * corr**2 * shape))


def log_slope(function, L):
    return np.log(function(1.01 * L) / function(0.99 * L)) / np.log(1.01 / 0.99)


def wall_splitting(L, q, top, bottom, modes=6, harmonics=4, nx=32):
    """Energy of cosine-like minus sine-like standing wave at k = q/2.

    Walls: bottom*cos(qx) and L + top*cos(qx). The energy functional is
    evaluated in the true domain, using a vanishing basis on both walls.
    """
    u, w = np.polynomial.legendre.leggauss(40)
    u, w = (u + 1) / 2, w / 2
    x = 2 * np.pi / q * np.arange(nx) / nx
    h = (L + (top - bottom) * np.cos(q * x))[:, None]
    h_x = (-(top - bottom) * q * np.sin(q * x))[:, None]
    b_x = (-bottom * q * np.sin(q * x))[:, None]
    root_weight = np.sqrt(h * w / nx)
    lowest = []
    for phase in (0.0, np.pi / 2):
        value, slope_x, slope_z = [], [], []
        for j in range(harmonics):
            kappa = (j + 0.5) * q
            g = np.cos(kappa * x - phase)[:, None]
            g_x = -kappa * np.sin(kappa * x - phase)[:, None]
            for n in range(1, modes + 1):
                f = np.sin(n * np.pi * u)
                f_u = n * np.pi * np.cos(n * np.pi * u)
                value.append((root_weight * g * f).ravel())
                slope_z.append((root_weight * g * f_u / h).ravel())
                dx = g_x * f - (b_x + u * h_x) / h * g * f_u
                slope_x.append((root_weight * dx).ravel())
        value, slope_x, slope_z = map(np.array, (value, slope_x, slope_z))
        H = HB2 * (slope_x @ slope_x.T / m_t + slope_z @ slope_z.T / m_z)
        lowest.append(eigh(H, value @ value.T, eigvals_only=True)[0])
    return lowest[0] - lowest[1]


def numerical_spectrum(correlation):
    """Two-dimensional Fourier transform of an isotropic correlation."""
    r, w = np.polynomial.legendre.leggauss(400)
    r, w = 15 * corr * (r + 1), 15 * corr * w
    q = np.linspace(0, 4 * kF, 101)
    table = 2 * np.pi * (j0(np.outer(q, r)) @ (w * r * correlation(r)))
    return CubicSpline(q, table)


def boltzmann_mobility(power, mx, my, n=96):
    """Solve the linear collision equation on an elliptic Fermi line."""
    phi = 2 * np.pi * (np.arange(n) + 0.5) / n
    md = np.sqrt(mx * my)
    kx = kF * np.sqrt(mx / md) * np.cos(phi)
    ky = kF * np.sqrt(my / md) * np.sin(phi)
    q = np.hypot(kx[:, None] - kx, ky[:, None] - ky)
    rate = md / (2 * HB2 * HBAR) * power(q) / n
    collision = np.diag(rate.sum(axis=1)) - rate
    fermi_energy = HB2 * kF**2 / md
    result = []
    for k, mass in ((kx, mx), (ky, my)):
        velocity = 2 * HB2 * k / (mass * HBAR)
        path = np.linalg.lstsq(collision, velocity, rcond=1e-10)[0]
        result.append(np.mean(velocity * path) / fermi_energy * NM2_TO_CM2)
    return np.array(result)


# Test: wall coupling from the rough-domain eigenproblem, slow to fast roughness
amplitude = 1e-3
coupling_errors = []
for q in (0.1, 0.5, 1.5):
    expected = coupling(L0) * amplitude
    top_only = wall_splitting(L0, q, amplitude, 0.0)
    bottom_only = wall_splitting(L0, q, 0.0, amplitude)
    parallel = wall_splitting(L0, q, amplitude, amplitude)
    coupling_errors.append(abs(top_only / expected - 1))
    assert coupling_errors[-1] < 1e-3
    assert abs(bottom_only / expected + 1) < 1e-3
    assert abs(parallel / expected) < 1e-3

# Test: spectrum, collision equation and thickness exponent without the formula
spectrum = numerical_spectrum(lambda r: rms**2 * np.exp(-r**2 / corr**2))
q_check = np.linspace(0, 2 * kF, 9)
spectrum_formula = np.pi * rms**2 * corr**2 * np.exp(-q_check**2 * corr**2 / 4)
assert np.allclose(spectrum(q_check), spectrum_formula, rtol=1e-4)
thicknesses = np.array([4.0, 5.0, 6.0, 8.0])
q_nodes = np.linspace(0.2, 2.0, 7) * kF
mobility_numeric = []
for L in thicknesses:
    element = np.array([wall_splitting(L, q, 1e-4, 0.0) / 1e-4 for q in q_nodes])
    mobility_numeric.append(boltzmann_mobility(
        lambda q: np.interp(q, q_nodes, element)**2 * spectrum(q), m_t, m_t)[0])
mobility_numeric = np.array(mobility_numeric)
exponent = np.polyfit(np.log(thicknesses), np.log(mobility_numeric), 1)[0]
assert np.allclose(mobility_numeric, mobility_formula(thicknesses), rtol=3e-3)
assert abs(exponent - 6) < 0.005

# Test: momentum decay of waves in random potentials (hbar = mass = length = 1)
rng = np.random.default_rng(7)
size, strength, dt, first, last, samples = 160, 0.07, 0.4, 50, 225, 24
k_axis = 2 * np.pi * np.fft.fftfreq(size)
k_x, k_y = np.meshgrid(k_axis, k_axis, indexing="ij")
k_squared = k_x**2 + k_y**2
kinetic = np.exp(-0.5j * dt * k_squared).astype(np.complex64)
filter_root = np.sqrt(np.pi) * strength * np.exp(-k_squared / 8)
momentum = np.zeros(2)
for _ in range(samples):
    noise = sfft.fft2(rng.standard_normal((size, size)))
    potential = sfft.ifft2(noise * filter_root).real
    kick = np.exp(-1j * dt * potential).astype(np.complex64)
    wave_k = np.zeros((size, size), dtype=np.complex64)
    wave_k[25, 0] = size
    for step in range(1, last + 1):
        wave_k = kinetic * sfft.fft2(kick * sfft.ifft2(wave_k))
        if step in (first, last):
            weight = np.abs(wave_k)**2
            momentum[int(step == last)] += np.sum(weight * k_x) / np.sum(weight)
wave_rate = np.log(momentum[0] / momentum[1]) / ((last - first) * dt)
golden_rate = np.pi * strength**2 * angular_factor(k_axis[25]**2 / 2)
# Tolerance covers sampling noise and terms beyond the Born approximation.
assert abs(wave_rate / golden_rate - 1) < 0.15

# Finite barrier: symmetric well with mass-weighted slope matching
def finite_level(L):
    def mismatch(E):
        k = np.sqrt(m_z * E / HB2)
        decay = np.sqrt(m_barrier * (barrier - E) / HB2)
        return (k * np.sin(k * L / 2)
                - m_z / m_barrier * decay * np.cos(k * L / 2))
    return brentq(mismatch, 1e-9, level(L), xtol=1e-15)


def finite_coupling(L):
    return (finite_level(L + 1e-3) - finite_level(L - 1e-3)) / 2e-3


barrier_factor = (coupling(L0) / finite_coupling(L0))**2
barrier_exponent = log_slope(lambda L: finite_coupling(L)**-2, L0)

# Screening with the finite width of the lowest-subband charge
z_mid = (np.arange(200) + 0.5) / 200
charge = 2 * np.sin(np.pi * z_mid)**2 / 200
distance = np.abs(z_mid[:, None] - z_mid)
s_grid = np.linspace(0, 12, 61)
form_factor = CubicSpline(
    s_grid, [charge @ np.exp(-s * distance) @ charge for s in s_grid])


def screening_wavevector(eps):
    bohr = 4 * np.pi * sc.epsilon_0 * eps * sc.hbar**2 / (m_t * sc.m_e * sc.e**2)
    return degeneracy / (bohr * 1e9)


def screened_mobility(L, eps):
    qs = screening_wavevector(eps)
    return boltzmann_mobility(
        lambda q: coupling(L)**2 * spectrum(q)
        * (q / (q + qs * form_factor(q * L) + 1e-15))**2, m_t, m_t)[0]


mu0 = mobility_formula(L0)
screen_film = screened_mobility(L0, eps_film) / mu0
screen_oxide = screened_mobility(L0, eps_oxide) / mu0
screen_exponent = log_slope(lambda L: screened_mobility(L, eps_film), L0)

# Anisotropic mass, mesh convergence and a different roughness correlation
bare_power = lambda q: coupling(L0)**2 * spectrum(q)
mu_chain, mu_across = boltzmann_mobility(bare_power, m_chain, m_perp)
finer = boltzmann_mobility(bare_power, m_chain, m_perp, n=192)
mesh_shift = np.max(np.abs(finer / np.array([mu_chain, mu_across]) - 1))
assert mesh_shift < 1e-3
exponential = numerical_spectrum(lambda r: rms**2 * np.exp(-r / corr))
mu_exponential = boltzmann_mobility(
    lambda q: coupling(L0)**2 * exponential(q), m_t, m_t)[0]

# Room temperature at fixed sheet density
chemical = kT * np.log(np.expm1(EF / kT))
E, wE = np.polynomial.legendre.leggauss(300)
E_max = EF + 30 * kT
E, wE = E_max * (E + 1) / 2, E_max * wE / 2
minus_df = 1 / (4 * kT * np.cosh((E - chemical) / (2 * kT))**2)
mu_thermal = np.sum(wE * E * minus_df
                    * mobility_formula(L0, np.sqrt(m_t * E / HB2))) / EF


def occupation(offset):
    return kT * np.log1p(np.exp((chemical - offset) / kT)) / EF


# Acoustic phonons: elastic, equipartition estimate in the lowest subband
phonon_rate = (1.5 / (L0 * 1e-9) * m_t * sc.m_e * (deformation * sc.e)**2
               * sc.k * temperature / (sc.hbar**3 * mass_density * sound**2))
mu_phonon = sc.e / (m_t * sc.m_e * phonon_rate) * 1e4
mu_total = 1 / (1 / mu_thermal + 1 / mu_phonon)
total_exponent = mu_total * (6 / mu_thermal + 1 / mu_phonon)

# One-sided gate: mean field, and wall formula with inequivalent walls
field = 0.5 * density * 1e18 * sc.e / (sc.epsilon_0 * eps_film) * 1e-9  # V/nm
u, w = np.polynomial.legendre.leggauss(80)
u, w = (u + 1) / 2, w / 2
index = np.arange(1, 16)
sines = np.sqrt(2) * np.sin(np.pi * np.outer(index, u))
position = (sines * w * u) @ sines.T


def biased_state(L):
    energy, vectors = np.linalg.eigh(
        np.diag(level(L) * index**2) + field * L * position)
    return energy[0], vectors[:, 0]


state = biased_state(L0)[1]
near_slope2 = np.sum(state * index)**2
far_slope2 = np.sum(state * index * (-1.0)**index)**2
biased_derivative = (biased_state(L0 + 1e-3)[0] - biased_state(L0 - 1e-3)[0]) / 2e-3
assert abs(biased_derivative / (coupling(L0) * far_slope2) - 1) < 1e-3

# Nonlinear thickness dependence for Gaussian thickness statistics
node, weight = np.polynomial.hermite_e.hermegauss(20)
weight = weight / weight.sum()
local = level(L0 + rms * node)
variance = weight @ local**2 - (weight @ local)**2
nonlinear_factor = variance / (coupling(L0) * rms)**2

# Scalar nonparabolicity: mobility scales as (velocity / wall coupling)^2
def bent_energy(L, k):
    parabolic = level(L) + HB2 * k**2 / m_t
    return gap / 2 * (np.sqrt(1 + 4 * parabolic / gap) - 1)


step = 1e-4
bent_k = (bent_energy(L0, kF + step) - bent_energy(L0, kF - step)) / (2 * step)
bent_L = (bent_energy(L0 + step, kF) - bent_energy(L0 - step, kF)) / (2 * step)
bent_factor = (bent_k / bent_L / (2 * HB2 * kF / m_t / coupling(L0)))**2
assert abs(bent_factor - 1) < 1e-5
volume_exponent = log_slope(
    lambda L: mobility_formula(L, kF * np.sqrt(L / L0)), L0)
max_single = np.pi * np.sqrt(3 * m_t / m_z) / kF
assert EF < 3 * level(L0)
tau = mu0 * 1e-4 * m_t * sc.m_e / sc.e

print(f"Thickness L: {L0:.1f} nm; sheet density: {density*1e14:.1e} cm^-2")
print(f"Roughness rms: {rms:.1f} nm; correlation length: {corr:.1f} nm")
print(f"Rough masses chain, perpendicular: {m_chain:.1f}, {m_perp:.1f} m_e")
print(f"In-plane model mass: {m_t:.4f} m_e; degeneracy g: {degeneracy}")
print(f"Level E1: {level(L0)*1e3:.2f} meV; gap to E2: {3*level(L0)*1e3:.2f} meV")
print(f"Fermi wave vector: {kF:.4f} nm^-1; Fermi energy: {EF*1e3:.2f} meV")
print(f"dE1/dL: {coupling(L0)*1e3:.3f} meV/nm")
print(f"rms level fluctuation: {abs(coupling(L0))*rms*1e3:.2f} meV")
print(f"rms level fluctuation / EF: {abs(coupling(L0))*rms/EF:.3f}")
x0 = (kF * corr)**2 / 2
print(f"x: {x0:.4f}; angular factor F: {angular_factor(x0):.5f}")
print(f"Relaxation time: {tau*1e12:.4f} ps")
print(f"Main mobility: {mu0:.1f} cm2/Vs = {mu0*1e-4:.4f} m2/Vs")
print(f"kF times transport mean free path: {kF**2*HBAR*mu0/NM2_TO_CM2:.1f}")
for L, numeric in zip(thicknesses, mobility_numeric):
    print(f"L {L:.0f} nm: formula {mobility_formula(L):.1f}, "
          f"numerical {numeric:.1f} cm2/Vs")
print(f"Numerical thickness exponent: {exponent:.5f}")
print(f"Largest wall-coupling relative error: {max(coupling_errors):.1e}")
print(f"Wave decay rate / golden-rule rate: {wave_rate/golden_rate:.3f}")
print(f"Largest L with one subband at T=0: {max_single:.2f} nm")
print(f"Exponent at fixed volume density: {volume_exponent:.3f}")
print(f"Approximate barrier: {barrier:.1f} eV; barrier mass: {m_barrier:.1f} m_e")
print(f"Finite-barrier E1: {finite_level(L0)*1e3:.2f} meV")
print(f"Finite-barrier mobility factor: {barrier_factor:.3f}")
print(f"Finite-barrier local exponent: {barrier_exponent:.3f}")
print(f"Rough permittivities film, oxide: {eps_film:.0f}, {eps_oxide:.0f}")
print(f"Screening wave vector, film: {screening_wavevector(eps_film):.4f} nm^-1")
print(f"Screening mobility factor, film value: {screen_film:.3f}")
print(f"Screening mobility factor, oxide value: {screen_oxide:.3f}")
print(f"Screened local exponent, film value: {screen_exponent:.3f}")
print(f"Anisotropic mobility along chains: {mu_chain:.1f} cm2/Vs")
print(f"Anisotropic mobility across chains: {mu_across:.1f} cm2/Vs")
print(f"Relative shift on doubling angular mesh: {mesh_shift:.1e}")
print(f"Exponential-correlation mobility: {mu_exponential:.1f} cm2/Vs")
print(f"Temperature: {temperature:.0f} K; kT: {kT*1e3:.2f} meV")
print(f"Roughness mobility at this temperature: {mu_thermal:.1f} cm2/Vs")
print(f"Second-subband relative occupation, hard walls: {occupation(3*level(L0)):.2e}")
print(f"Rough valence-band splitting: {valence_split:.1f} eV")
print(f"Second-valence-band relative occupation: {occupation(valence_split):.3f}")
print(f"Rough deformation potential: {deformation:.1f} eV")
print(f"Rough density: {mass_density:.0f} kg/m3; sound speed: {sound:.0f} m/s")
print(f"Acoustic-phonon mobility estimate: {mu_phonon:.1f} cm2/Vs")
print(f"Combined mobility, inverse mobilities added: {mu_total:.1f} cm2/Vs")
print(f"Combined local exponent, inverse mobilities added: {total_exponent:.3f}")
print(f"Mean one-sided gate field: {field*10:.4f} MV/cm")
print(f"Uniform-field mobility factor, wall at low hole energy: {near_slope2**-2:.3f}")
print(f"Uniform-field mobility factor, wall at high hole energy: {far_slope2**-2:.3f}")
print(f"Nonlinear / linear level variance: {nonlinear_factor:.4f}")
print(f"Rough gap for nonparabolicity: {gap:.1f} eV")
print(f"Nonparabolic E1: {bent_energy(L0, 0.0)*1e3:.2f} meV")
print(f"Scalar-nonparabolic mobility factor: {bent_factor:.6f}")
print("all assertions hold")
```

It prints:

```
Thickness L: 6.0 nm; sheet density: 3.0e+12 cm^-2
Roughness rms: 0.3 nm; correlation length: 5.0 nm
Rough masses chain, perpendicular: 0.3, 0.1 m_e
In-plane model mass: 0.1732 m_e; degeneracy g: 2
Level E1: 104.45 meV; gap to E2: 313.36 meV
Fermi wave vector: 0.4342 nm^-1; Fermi energy: 41.46 meV
dE1/dL: -34.818 meV/nm
rms level fluctuation: 10.45 meV
rms level fluctuation / EF: 0.252
x: 2.3562; angular factor F: 0.07036
Relaxation time: 0.4803 ps
Main mobility: 4877.1 cm2/Vs = 0.4877 m2/Vs
kF times transport mean free path: 60.5
L 4 nm: formula 428.2, numerical 428.2 cm2/Vs
L 5 nm: formula 1633.3, numerical 1633.3 cm2/Vs
L 6 nm: formula 4877.1, numerical 4877.1 cm2/Vs
L 8 nm: formula 27403.0, numerical 27403.0 cm2/Vs
Numerical thickness exponent: 6.00000
Largest wall-coupling relative error: 1.7e-05
Wave decay rate / golden-rule rate: 0.997
Largest L with one subband at T=0: 16.49 nm
Exponent at fixed volume density: 7.738
Approximate barrier: 3.0 eV; barrier mass: 0.5 m_e
Finite-barrier E1: 65.88 meV
Finite-barrier mobility factor: 3.908
Finite-barrier local exponent: 4.856
Rough permittivities film, oxide: 30, 10
Screening wave vector, film: 0.2182 nm^-1
Screening mobility factor, film value: 1.709
Screening mobility factor, oxide value: 3.294
Screened local exponent, film value: 5.826
Anisotropic mobility along chains: 4825.1 cm2/Vs
Anisotropic mobility across chains: 5637.3 cm2/Vs
Relative shift on doubling angular mesh: 7.7e-10
Exponential-correlation mobility: 6137.6 cm2/Vs
Temperature: 300 K; kT: 25.85 meV
Roughness mobility at this temperature: 15460.7 cm2/Vs
Second-subband relative occupation, hard walls: 1.35e-05
Rough valence-band splitting: 0.1 eV
Second-valence-band relative occupation: 0.050
Rough deformation potential: 5.0 eV
Rough density: 6200 kg/m3; sound speed: 2300 m/s
Acoustic-phonon mobility estimate: 3725.5 cm2/Vs
Combined mobility, inverse mobilities added: 3002.1 cm2/Vs
Combined local exponent, inverse mobilities added: 1.971
Mean one-sided gate field: 0.0905 MV/cm
Uniform-field mobility factor, wall at low hole energy: 0.775
Uniform-field mobility factor, wall at high hole energy: 1.303
Nonlinear / linear level variance: 1.0428
Rough gap for nonparabolicity: 0.3 eV
Nonparabolic E1: 82.03 meV
Scalar-nonparabolic mobility factor: 1.000000
all assertions hold
```
